# Spin-Symmetry Breaking in Unrestricted Hartree–Fock for the Hubbard Dimer

## The energy minimum and the site moment

Two electrons on two equivalent sites face a conflict. Each lowers its energy by spreading over both sites, but if both spread evenly and independently they are found on the same site half of the time, and there they repel. When the repulsion is strong, they do better to avoid each other. A wavefunction built from one orbital per electron has a limited means of describing this avoidance: it can place the spin-up electron mostly on one site and the spin-down electron mostly on the other. The sites then carry opposite magnetic moments, although nothing in the system distinguishes them. The question is how strong the repulsion must be before this happens, and what the resulting moment, energy and orbital levels are.

The model is the Hubbard dimer with two electrons,

$$
H=-t\sum_{\sigma}\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)
+U\sum_{i=1}^{2}n_{i\uparrow}n_{i\downarrow}.
$$

Here $c^\dagger_{i\sigma}$ creates an electron of spin $\sigma$ in the single orbital of site $i$, the two site orbitals are orthonormal, and $n_{i\sigma}=c^\dagger_{i\sigma}c_{i\sigma}$. The hopping strength $t$ and the repulsion $U$ are both positive, and the energy of an electron on an isolated site is the zero of energy. Numerical energies are in hartree.

Unrestricted Hartree–Fock, or UHF, minimises $\langle H\rangle$ over single determinants in which the spin-up and spin-down electrons may occupy different spatial orbitals. Restricted Hartree–Fock would force the two orbitals to be equal. With one electron of each spin, let the up orbital have amplitudes $u_1,u_2$ on the sites and the down orbital amplitudes $d_1,d_2$, both normalised. The determinant is

$$
|\Phi\rangle=\sum_{i,j}u_i d_j\,|i,j\rangle,\qquad
|i,j\rangle=c^\dagger_{i\uparrow}c^\dagger_{j\downarrow}|0\rangle ,
$$

where the first label is the site of the up electron and the second that of the down electron. The probability of finding them on sites $i$ and $j$ is the product $|u_i|^2|d_j|^2$. The two positions are therefore statistically independent. Any avoidance has to come from the shapes of the orbitals.

The overall phase of an orbital has no effect, so the most general normalised choice is

$$
(u_1,u_2)=\left(\cos\tfrac A2,\;e^{i\varphi}\sin\tfrac A2\right),\qquad
(d_1,d_2)=\left(\cos\tfrac B2,\;e^{i\chi}\sin\tfrac B2\right),
$$

with $A$ and $B$ between $0$ and $\pi$. An angle of zero puts the electron on site 1, $\pi$ puts it on site 2, and $\pi/2$ divides it equally.

The hopping energy of the up electron is

$$
-t\left(u_1^*u_2+u_2^*u_1\right)
=-2t\cos\tfrac A2\sin\tfrac A2\cos\varphi
=-t\sin A\cos\varphi ,
$$

and that of the down electron is $-t\sin B\cos\chi$. The repulsion acts when both electrons are on site 1 or both are on site 2. With $\cos^2(A/2)=(1+\cos A)/2$ and $\sin^2(A/2)=(1-\cos A)/2$, the probability of this is

$$
\begin{aligned}
D&=\cos^2\tfrac A2\cos^2\tfrac B2+\sin^2\tfrac A2\sin^2\tfrac B2\\
&=\tfrac14\left[(1+\cos A)(1+\cos B)+(1-\cos A)(1-\cos B)\right]\\
&=\tfrac12\left(1+\cos A\cos B\right).
\end{aligned}
$$

The terms linear in the cosines cancel in the last step. The energy of the determinant is therefore

$$
E=-t\left(\sin A\cos\varphi+\sin B\cos\chi\right)
+\frac U2\left(1+\cos A\cos B\right).
$$

The phases enter through the hopping alone. Since $t$, $\sin A$ and $\sin B$ are not negative, the energy is lowest when $\cos\varphi=\cos\chi=1$. Complex orbitals thus offer no advantage, and both phases can be set to zero.

Two angles remain. It would be possible to assume at this point that the charge is equally distributed, but this can be proved. Define

$$
p=\frac{A+B}{2},\qquad q=\frac{A-B}{2},\qquad x=\sin p,\qquad y=\cos q .
$$

The ranges of $A$ and $B$ imply $0\le p\le\pi$ and $-\pi/2\le q\le\pi/2$, so $x$ and $y$ both lie between zero and one. Since $A=p+q$ and $B=p-q$,

$$
\sin A+\sin B=2\sin p\cos q=2xy ,
$$

and the product of the cosines is

$$
\begin{aligned}
\cos A\cos B
&=(\cos p\cos q-\sin p\sin q)(\cos p\cos q+\sin p\sin q)\\
&=\cos^2p\cos^2q-\sin^2p\sin^2q\\
&=(1-x^2)y^2-x^2(1-y^2)=y^2-x^2 .
\end{aligned}
$$

The energy becomes

$$
E(x,y)=-2txy+\frac U2\left(1+y^2-x^2\right),\qquad
\frac{\partial E}{\partial x}=-2ty-Ux\le0 .
$$

At fixed $y$ the energy falls as $x$ grows, so the minimum lies at the largest permitted $x$. The value $x=1$, or $p=\pi/2$, is permitted for every $q$: the angles are then $A=\pi/2+q$ and $B=\pi/2-q$, which both stay between $0$ and $\pi$. Hence the minimum has

$$
B=\pi-A .
$$

The down orbital is the mirror image of the up orbital. Site 1 contains

$$
n_1=\cos^2\tfrac A2+\cos^2\tfrac B2
=1+\tfrac12(\cos A+\cos B)=1
$$

electron on average, because $\cos B=-\cos A$. Site 2 contains the other one. Equal charges are thus a result of the minimisation.

The variable $y$ has a direct meaning. For real orbitals the overlap is

$$
u_1d_1+u_2d_2
=\cos\tfrac A2\cos\tfrac B2+\sin\tfrac A2\sin\tfrac B2
=\cos\frac{A-B}{2}=y .
$$

If $y=1$ the electrons share one spatial orbital, as in restricted Hartree–Fock. If $y=0$ at equal site charges, they sit on different sites.

The site moment is defined as the magnitude of the spin imbalance,

$$
m=|n_{1\uparrow}-n_{1\downarrow}|
=\tfrac12|\cos A-\cos B|=|\cos A| ,
$$

where $n_{i\sigma}$ now denotes an expectation value. It counts unpaired electrons, so complete localisation gives $m=1$. Site 2 has the same imbalance with the opposite sign. With $B=\pi-A$ the overlap is $y=\cos(A-\pi/2)=\sin A$, and therefore

$$
m^2=1-y^2 .
$$

A moment appears as soon as the two orbitals cease to coincide.

Setting $x=1$ in the energy leaves a parabola in the overlap, which can be written as a complete square:

$$
E(y)=-2ty+\frac U2y^2
=\frac U2\left(y-\frac{2t}{U}\right)^2-\frac{2t^2}{U}.
$$

To check the square, its cross term is $-(U/2)(4t/U)y=-2ty$, and its constant $(U/2)(4t^2/U^2)=2t^2/U$ is removed by the last term. The first term of the parabola is the hopping energy, which favours a large overlap. The second is the repulsion energy, which favours a small one.

The parabola has its lowest point at $y=2t/U$. An overlap cannot exceed one, so this point can be reached when $U\ge2t$. In that regime

$$
y=\frac{2t}{U},\qquad
m=\sqrt{1-\frac{4t^2}{U^2}},\qquad
E_{\rm UHF}=-\frac{2t^2}{U}.
$$

For $U<2t$ the lowest point lies outside the allowed interval. The energy then decreases all the way to the end of the interval, and the minimum is

$$
y=1,\qquad m=0,\qquad E_{\rm UHF}=-2t+\frac U2 .
$$

Spin symmetry therefore breaks at $U=2t$, and the formulas for the broken solution apply from there upwards. At $U=2t$ both branches give $m=0$ and $E=-t$. Above it there are two equivalent minima, one with the up electron mainly on site 1 and one with it mainly on site 2.

One other kind of determinant is available, with both electrons of the same spin. They must then fill both spatial orbitals. No site is doubly occupied, and the hopping energies of the bonding and antibonding orbitals, $-t$ and $+t$, cancel. The energy is zero, which is above $-2t^2/U$ for $U\ge 2t$, and above $-2t+U/2\le -t$ for $U\le2t$. Determinants whose individual orbitals mix up and down spin lie outside UHF as defined here.

The onset can be understood by asking what a small moment costs. With $y=\sqrt{1-m^2}$ the energy is

$$
E(m)=-2t\sqrt{1-m^2}+\frac U2(1-m^2).
$$

The expansion $\sqrt{1-m^2}=1-m^2/2-m^4/8-\cdots$ gives

$$
E(m)=-2t+\frac U2+\left(t-\frac U2\right)m^2+\frac t4m^4+\cdots .
$$

A small moment raises the hopping energy by $tm^2$ and lowers the repulsion energy by $Um^2/2$. The two balance at $U=2t$. Beyond that point the symmetric solution is a maximum along this direction, and the positive fourth-order term limits the growth of the moment. Minimising the terms shown gives, just above the onset,

$$
2\left(t-\frac U2\right)m+tm^3=0
\quad\Longrightarrow\quad
m^2\simeq\frac{U-2t}{t}.
$$

The full result agrees, since $m^2=(U-2t)(U+2t)/U^2$ and the factor $(U+2t)/U^2$ tends to $1/t$ at the onset. The moment starts from zero continuously, but as a square root, so it rises steeply. At $U/t=2.4$ it has already reached $0.553$, and at $U/t=3$ it is $0.745$.

The energy joins smoothly as well. Its slope $dE/dU$ is $1/2$ on the symmetric side and $2t^2/U^2$ on the broken side, which is also $1/2$ at $U=2t$. The second derivative jumps from zero to $-4t^2/U^3=-1/(2t)$. These slopes are the probabilities of double occupancy: for $B=\pi-A$,

$$
D=\tfrac12(1-\cos^2A)=\tfrac12y^2 .
$$

In the symmetric solution $D$ stays at $1/2$ however large $U$ becomes, because two electrons in the same evenly spread orbital cannot avoid each other. In the broken solution $D=2t^2/U^2$, which vanishes at strong repulsion.

Take $t=0.1$ and $U=0.5$ hartree as round model parameters. The ratio $U/t=5$ lies well above the onset, which is at $U=0.2$ hartree for this hopping. The overlap and moment are

$$
y=\frac{2(0.1)}{0.5}=0.4,\qquad
m=\sqrt{1-0.16}=0.9165 .
$$

Thus site 1 holds $(1+m)/2\simeq0.958$ of the electron of one spin and about $0.042$ of the other. The hopping and repulsion energies are

$$
-2ty=-2(0.1)(0.4)=-0.08,\qquad
\frac U2y^2=0.25(0.16)=0.04
$$

hartree. Their sum is $E_{\rm UHF}=-0.04$ hartree, or $-1.088$ eV.

The symmetric determinant at the same parameters has energy $-0.2+0.25=0.05$ hartree. This is even above the zero energy of two parallel spins, which happens whenever $U>4t$. The complete square gives the energy gained by breaking the symmetry,

$$
E(y=1)-E_{\rm UHF}
=\frac U2\left(1-\frac{2t}{U}\right)^2
=\frac{(U-2t)^2}{2U},
$$

and here it equals $(0.3)^2/1.0=0.09$ hartree. The broken solution gives up part of the hopping energy, which rises from $-0.2$ to $-0.08$ hartree, a cost of $0.12$. In return the repulsion falls from $0.25$ to $0.04$ hartree, a saving of $0.21$.

The program published with this text tests these results without using the reduction to one variable: it minimises the many-body expectation value over complex orbitals, with all four angles free, at six values of $U/t$ on both sides of the onset.

## The level gap and the exact solution

The dimer has hopping $t$, on-site repulsion $U$, and one electron of each spin. In its UHF ground state the two orbitals have overlap $y$ and are mirror images, each site holds one electron on average, and the site moment satisfies $m^2=1-y^2$. For $U\ge2t$ the overlap is $y=2t/U$, the energy is $E_{\rm UHF}=-2t^2/U$, and the repulsion part of it is $Uy^2/2$. For $U\le2t$ the orbitals coincide and $m=0$. The state $|i,j\rangle$ has the up electron on site $i$ and the down electron on site $j$, and the determinant is $\sum_{ij}u_id_j|i,j\rangle$. The orbital levels follow from the same energy.

Hold the down orbital fixed and regard the energy as a function of the up orbital. Apart from a constant,

$$
E=-t(u_1^*u_2+u_2^*u_1)
+U\left(n_{1\downarrow}|u_1|^2+n_{2\downarrow}|u_2|^2\right).
$$

This is a quadratic form in the amplitudes. Making it stationary at fixed norm gives an eigenvalue problem with the Fock matrix

$$
F_\uparrow=
\begin{pmatrix}Un_{1\downarrow}&-t\\-t&Un_{2\downarrow}\end{pmatrix}.
$$

The up electron feels the density of the down electron and not its own. No electron repels itself, so the approximation is free of one-electron self-interaction and is exact for a single electron in this model. This does not make the energy linear in a fractional electron number. At $t=0.1$ and $U=0.5$ hartree, with the up orbital half occupied and both orbitals relaxed, the energy lies $0.023$ hartree above the straight line between the one- and two-electron Hartree–Fock energies. This curvature is often called many-electron self-interaction error, and it is why an orbital level can differ from the relaxed energy of removing a whole electron.

Choose the solution with the up electron mainly on site 1. Then $n_{1\downarrow}=(1-m)/2$ and $n_{2\downarrow}=(1+m)/2$, and the matrix separates into a constant and a remainder:

$$
F_\uparrow=\frac U2
-\begin{pmatrix}Um/2&t\\t&-Um/2\end{pmatrix}.
$$

The square of the remaining matrix is $R^2$ times the unit matrix, with

$$
R=\sqrt{t^2+\frac{U^2m^2}{4}} .
$$

Its trace is zero, so its eigenvalues are $+R$ and $-R$. The Fock levels are

$$
\varepsilon_\pm=\frac U2\pm R ,
$$

and the gap between them is

$$
\Delta=2R=\sqrt{4t^2+(Um)^2}.
$$

Two effects separate the levels. Hopping alone would split them by $2t$. The moment adds a difference $Um$ between the potentials of the two sites, and the two contributions combine as the sides of a right triangle.

The moment must be consistent with the orbital it produces. To find the lower eigenvector, set

$$
\cos A=\frac{Um}{2R},\qquad \sin A=\frac tR ,
$$

which is allowed because the squares add to one. The vector $(\cos\frac A2,\sin\frac A2)$ then satisfies

$$
R\begin{pmatrix}\cos A&\sin A\\ \sin A&-\cos A\end{pmatrix}
\begin{pmatrix}\cos\frac A2\\ \sin\frac A2\end{pmatrix}
=R\begin{pmatrix}\cos\frac A2\\ \sin\frac A2\end{pmatrix},
$$

since the upper row gives $\cos(A-\frac A2)$ and the lower row $\sin(A-\frac A2)$. This matrix enters $F_\uparrow$ with a minus sign, so the vector belongs to the lower level $\varepsilon_-$. Its density difference is $n_{1\uparrow}-n_{2\uparrow}=\cos A$. At equal site charges this difference must equal $m$, because $n_{1\uparrow}=(1+m)/2$ and $n_{2\uparrow}=(1-m)/2$. The condition is

$$
m=\frac{Um}{2R}.
$$

One solution is $m=0$. It gives $R=t$ and a gap of $2t$. If $m$ is not zero, it can be divided out, and

$$
R=\frac U2,\qquad \varepsilon_-=0,\qquad \varepsilon_+=U,\qquad \Delta=U .
$$

The gap of the broken solution is thus $U$ throughout its range of existence, not merely at strong repulsion. As $U$ grows from the onset, the hopping contribution to the triangle stays at $2t$ and the contribution $Um$ grows by just the amount required. Inserting $R=U/2$ in the definition of $R$ recovers the moment,

$$
t^2+\frac{U^2m^2}{4}=\frac{U^2}{4}
\quad\Longrightarrow\quad
m^2=1-\frac{4t^2}{U^2},
$$

which is positive for $U>2t$. The down-spin matrix has its site energies exchanged and the same eigenvalues. At $U=2t$ the gaps $2t$ and $U$ of the two branches meet, so the gap is continuous, with a kink.

In the example with $t=0.1$ and $U=0.5$ hartree, the potential difference is $Um=0.5(0.9165)=0.458$ hartree, and

$$
\Delta=\sqrt{(0.2)^2+(0.458)^2}=0.5
$$

hartree, or $13.606$ eV. The levels lie at $0$ and $0.5$ hartree.

The consistency condition also shows what happens when the equations are solved by iteration. Starting from a trial moment $m$ with equal site charges, one cycle returns $Um/(2R)$. For a small moment $R\simeq t$, so the moment is multiplied by $U/(2t)$. It dies out below the onset and grows above it. A start with $m=0$ returns zero at any $U$, so an iteration begun from the symmetric solution stays there even where that solution is no longer the minimum.

The value zero for the occupied level looks accidental, but it follows from a balance of total energies. Remove the up electron and leave the down orbital unchanged. The remaining electron has hopping energy

$$
-t\sin B=-ty=-\frac{2t^2}{U},
$$

because $\sin B=\sin(\pi-A)=\sin A=y$. This equals the energy of the two-electron state, so the removal costs nothing. The departing electron takes with it a hopping energy $-ty$ and a repulsion energy $Uy^2/2$, and these cancel when $y=2t/U$.

Now add a second up electron in the empty up orbital. Both sites are then filled with spin up, the total hopping energy of the up electrons is zero, and the down electron meets an up electron wherever it is. The three-electron energy is $U-ty$. Subtracting the two-electron energy gives

$$
\left(U-\frac{2t^2}{U}\right)-\left(-\frac{2t^2}{U}\right)=U .
$$

The two Fock levels are thus the removal and addition energies at frozen orbitals.

The levels provide a second route to the total energy. Each occupied level contains the hopping energy of its electron and the full repulsion between the two. Their sum therefore counts the repulsion twice, and one copy must be subtracted:

$$
E_{\rm UHF}=\varepsilon_{\uparrow}+\varepsilon_{\downarrow}-\frac U2y^2
=0+0-\frac U2\,\frac{4t^2}{U^2}
=-\frac{2t^2}{U}.
$$

How much of this describes the dimer itself can be decided by solving it exactly. With total spin projection zero there are four states $|i,j\rangle$. Hopping moves one electron at a time and, with the operator order chosen here, introduces no further signs. Acting with the hopping part of $H$, called $K$,

$$
K|1,2\rangle=K|2,1\rangle=-t\left(|1,1\rangle+|2,2\rangle\right).
$$

Form the combinations

$$
|C\rangle=\frac{|1,2\rangle+|2,1\rangle}{\sqrt2},\quad
|I\rangle=\frac{|1,1\rangle+|2,2\rangle}{\sqrt2},\quad
|T\rangle=\frac{|1,2\rangle-|2,1\rangle}{\sqrt2}.
$$

The spin-raising operator $S_+=\sum_k c^\dagger_{k\uparrow}c_{k\downarrow}$ identifies their spins. It turns $|1,2\rangle$ into $c^\dagger_{1\uparrow}c^\dagger_{2\uparrow}|0\rangle$ and $|2,1\rangle$ into the negative of that state, and it destroys $|1,1\rangle$ and $|2,2\rangle$. It therefore destroys $|C\rangle$ and $|I\rangle$, which are singlets, but not $|T\rangle$, which is a triplet. The triplet has no double occupancy, and its two hopping terms cancel, so $H|T\rangle=0$.

For the singlets, the result above gives $H|C\rangle=-2t|I\rangle$, while $|I\rangle$ carries the repulsion $U$. In the basis $|C\rangle,|I\rangle$,

$$
H=\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix},\qquad
E_{\rm exact}=\frac U2-\sqrt{\frac{U^2}{4}+4t^2}.
$$

The remaining combination, $(|1,1\rangle-|2,2\rangle)/\sqrt2$, is not reached by hopping and has energy $U$. The ground state is thus a singlet, with negative energy. It contains $|1,2\rangle$ and $|2,1\rangle$ with equal weight, so its site moment is zero at every $U$. Its energy is a smooth function of $U$ for $t>0$, with no transition at $2t$. The symmetry breaking belongs to the approximation.

It is nevertheless not without content. At large $U$ the exact state consists mostly of $|C\rangle$: each site holds a single spin, opposite to that on the other site, and both orientations occur equally. A product of independent positions cannot represent this correlation. The UHF determinant selects one orientation. Its weights on $|1,2\rangle$ and $|2,1\rangle$ are $(1+m)^2/4$ and $(1-m)^2/4$, which tend to one and zero.

The price is a mixture of spins. The triplet amplitude of the determinant is

$$
\langle T|\Phi\rangle=\frac{u_1d_2-u_2d_1}{\sqrt2}
=\frac{1}{\sqrt2}\sin\frac{B-A}{2},
$$

and its square, the triplet weight, is

$$
w=\frac12\left(1-\cos^2\frac{A-B}{2}\right)=\frac{1-y^2}{2}=\frac{m^2}{2}.
$$

A triplet has $S^2=2$ and a singlet $S^2=0$, so $\langle S^2\rangle=2w=m^2$. In the example this is $0.84$, with a triplet weight of $0.42$.

Because $H|T\rangle=0$, the triplet part contributes nothing to the energy. If $E_s$ is the energy of the normalised singlet part, then $E_{\rm UHF}=(1-w)E_s$. With

$$
1-w=1-\frac12\left(1-\frac{4t^2}{U^2}\right)=\frac{U^2+4t^2}{2U^2},
$$

the singlet part has energy

$$
E_s=-\frac{2t^2}{U}\,\frac{2U^2}{U^2+4t^2}
=-\frac{4t^2U}{U^2+4t^2}.
$$

For the example this is $-0.02/0.29=-0.0690$ hartree. The exact energy is $0.25-\sqrt{0.0625+0.04}=-0.0702$ hartree, or $-1.909$ eV, and the UHF energy is $-0.04$ hartree. In this example removing the triplet part recovers $0.029$ of the missing $0.030$ hartree. The gain depends on $U/t$: at the onset $U=2t$ the triplet weight is zero and $E_s=E_{\rm UHF}=-t$, so the projection recovers nothing of the difference from the exact energy $(1-\sqrt5)\,t$.

At strong repulsion the comparison becomes simple. Expanding the square root to leading order in $t/U$ gives

$$
E_{\rm exact}=\frac U2\left(1-\sqrt{1+\frac{16t^2}{U^2}}\right)
\simeq-\frac{4t^2}{U},
$$

so UHF obtains half of the exact energy. The projected energy $E_s$ has the full leading term. The determinant approaches $|1,2\rangle$, which is half singlet and half triplet, and the singlet half alone can lower its energy by hopping. At $U/t=50$ the computed ratio of UHF to exact energy is $0.5008$, and the triplet weight is $0.4992$.

The remaining difference between $E_s$ and the exact energy arises because the overlap was optimised before the projection. The singlet part of the determinant is $(|C\rangle+y|I\rangle)/\sqrt2$, since $u_1d_1=u_2d_2=y/2$. In the exact state the ratio of the amplitude of $|I\rangle$ to that of $|C\rangle$ is, from the first row of the matrix, $-E_{\rm exact}/(2t)$. This lies between zero and one, so it is an allowed value of $y$, and minimising after projection would give the exact ground state. In the example it is $0.0702/0.2=0.35$, whereas UHF has $y=0.4$.

The level gap also differs from the exact fundamental gap, which compares total energies with one, two and three electrons. One electron has energy $-t$. Three electrons fill one spin completely and leave one electron of the other spin, with energy $U-t$. Therefore

$$
\Delta_{\rm exact}=(U-t)+(-t)-2E_{\rm exact}
=\sqrt{U^2+16t^2}-2t .
$$

In the example this is $0.440$ hartree. The level gap of $0.5$ hartree is too large by $0.060$ hartree, about 14% of the exact gap.

Two errors of opposite sign make up this difference. Frozen orbitals leave the one- and three-electron energies too high by $t(1-y)$ each, which widens the gap by $2(0.1)(0.6)=0.12$ hartree. The UHF energy of the two-electron state is also too high, by $0.0302$ hartree. It enters the gap twice with a minus sign and narrows it by $0.060$ hartree.

The errors cancel completely when $U=\sqrt{U^2+16t^2}-2t$. Squaring $U+2t=\sqrt{U^2+16t^2}$ gives $4Ut=12t^2$, or $U=3t$. Above this value the level gap is too large, and between $2t$ and $3t$ it is too small. Agreement near $U=3t$ is therefore no evidence that the underlying state is accurate: there the UHF moment is $0.745$ and the exact one is zero. At large $U$ the exact gap tends to $U-2t$, so the absolute error of the level gap approaches $2t$ while its relative error vanishes.

## Numbers as computed

```
hopping t = 0.1000 hartree
repulsion U = 0.5000 hartree
ratio U/t = 5.00
onset of broken symmetry, U = 0.20000 hartree
onset ratio U/t = 2.0000
UHF solution of the example:
overlap of up and down orbitals = 0.4000
site moment n_up - n_down = 0.9165
occupied level = 0.0000 hartree (magnitude)
empty level = 0.5000 hartree
level gap = 0.5000 hartree = 13.606 eV
hopping energy = -0.0800 hartree
repulsion energy = 0.0400 hartree
UHF energy = -0.0400 hartree = -1.088 eV
symmetric HF energy = 0.0500 hartree
energy gain by breaking = 0.0900 hartree
<S^2> of UHF state = 0.8400
triplet weight = 0.4200
Comparison with the exact solution:
singlet-projected energy = -0.06897 hartree
exact energy = -0.07016 hartree = -1.909 eV
exact site moment = 0.0000
exact fundamental gap = 0.4403 hartree
U/t, moment, gap (hartree), UHF energy (hartree):
  1.0  0.0000  0.2000  -0.15000
  1.6  0.0000  0.2000  -0.12000
  2.4  0.5528  0.2400  -0.08333
  3.0  0.7454  0.3000  -0.06667
  5.0  0.9165  0.5000  -0.04000
 10.0  0.9798  1.0000  -0.02000
Strong coupling, U/t = 50:
UHF energy / exact energy = 0.5008
projected / exact energy = 1.00000
triplet weight = 0.4992
```
